# Decay eigenvalues of the strong-collision master equation for unimolecular reactions: test program

```python
"""
Strong-collision master equation for thermal decomposition of a precursor:
    dn_i/dt = -(w + k_i) n_i + w f_i sum_j n_j
w: collision frequency, f_i: equilibrium populations (sum 1), k_i: reaction rates.
Result under test: decay eigenvalues L of modes with net population satisfy
    sum_i w f_i / (w + k_i - L) = 1,
while m levels sharing one rate k give m-1 further eigenvalues L = w + k.
Also tested: steady-state rate k0 = sum w f k/(w+k), bounds on the lowest L,
mode weights, mean lifetime and limits of fast and slow collisions.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from math import comb
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

mp.mp.dps = 60


def secular_sum(L, f, k, w):
    return mp.fsum(w * fi / (w + ki - L) for fi, ki in zip(f, k))


def root_between(f, k, w, low, high):
    """Bisection for secular_sum = 1, which rises from low to high."""
    low, high = mp.mpf(low), mp.mpf(high)
    for _ in range(220):
        mid = (low + high) / 2
        if secular_sum(mid, f, k, w) < 1:
            low = mid
        else:
            high = mid
    return (low + high) / 2


def lowest_root(f, k, w):
    return root_between(f, k, w, 0, w + min(k))


def all_roots(f, k, w):
    poles = sorted(set(w + ki for ki in k))
    edges = [mp.mpf(0)] + poles
    return [root_between(f, k, w, a, b) for a, b in zip(edges[:-1], edges[1:])]


def steady_rate(f, k, w):
    return mp.fsum(w * fi * ki / (w + ki) for fi, ki in zip(f, k))


def mode_weight(L, f, k, w):
    return 1 / (w**2 * mp.fsum(fi / (w + ki - L)**2 for fi, ki in zip(f, k)))


def loss_matrix(f, k, w):
    """Decay matrix from the definition: loss on the diagonal minus gain."""
    f, k = np.array(f, float), np.array(k, float)
    return np.diag(w + k) - w * np.outer(f, np.ones(len(f)))


# ---- determinant identity, symbolically, for three levels
ws, Ls = sp.symbols("w L")
fs, ks = sp.symbols("f1:4"), sp.symbols("k1:4")
matrix = sp.Matrix(3, 3, lambda i, j: (ws + ks[i] - Ls if i == j else 0) - ws * fs[i])
product = sp.prod([ws + x - Ls for x in ks])
bracket = 1 - sum(ws * a / (ws + b - Ls) for a, b in zip(fs, ks))
assert sp.simplify(matrix.det() - product * bracket) == 0

# ---- small model with two equal rates, all rates in units of w
f4 = [mp.mpf(x) / 10 for x in (4, 3, 2, 1)]
k4 = [mp.mpf(x) for x in (0, 0, 1, 3)]
w4 = mp.mpf(1)
M4 = loss_matrix(f4, k4, 1.0)
eig4 = np.sort(np.linalg.eigvals(M4).real)
roots4 = all_roots(f4, k4, w4)
predicted4 = np.sort([float(x) for x in roots4] + [1.0])
assert np.allclose(eig4, predicted4, atol=1e-12)
zero_sum_mode = np.array([1.0, -1.0, 0.0, 0.0])
assert np.allclose(M4 @ zero_sum_mode, zero_sum_mode, atol=1e-14)
weights4 = [mode_weight(x, f4, k4, w4) for x in roots4]
assert abs(sum(weights4) - 1) < mp.mpf("1e-45")
start4 = np.array([float(x) for x in f4])
for time in (0.3, 2.0, 8.0):
    direct = np.sum(expm(-M4 * time) @ start4)
    modes = sum(float(a * mp.exp(-x * time)) for a, x in zip(weights4, roots4))
    assert abs(direct - modes) < 1e-12
k0_4 = steady_rate(f4, k4, w4)
lifetime4 = np.sum(np.linalg.solve(M4, start4))
assert abs(lifetime4 - float(1 / k0_4 - 1 / w4)) < 1e-12

# ---- bounds on random models, eigenvalues by diagonalization
rng = np.random.default_rng(4)
for _ in range(300):
    fr = rng.dirichlet(np.ones(6))
    kr = np.concatenate([np.zeros(3), 10**rng.uniform(-2, 2, 3)])
    wr = 10**rng.uniform(-1, 1)
    Lr = np.min(np.linalg.eigvals(loss_matrix(fr, kr, wr)).real)
    k0r = np.sum(wr * fr * kr / (wr + kr))
    assert k0r <= Lr + 1e-10
    assert Lr <= k0r / (1 - k0r / wr) + 1e-10
    assert (Lr - k0r) <= Lr**2 / (wr + np.min(kr[3:])) + 1e-10
    assert abs(Lr - np.sum(wr * fr * kr / (wr + kr - Lr))) < 1e-8 * (1 + Lr)

# ---- model precursor: equal oscillators with quantum Kassel rates
modes_count, quantum_eV, threshold = 9, mp.mpf("0.16"), 15
prefactor = mp.mpf(10)**15
temperature, pressure = 900.0, 10.0
diameter_nm, mass_gas, mass_precursor = 0.45, 28.0, 32.0
levels = 45


def collision_frequency(T, P_torr):
    mu = mass_gas * mass_precursor / (mass_gas + mass_precursor) * const.atomic_mass
    speed = np.sqrt(8 * const.k * T / (np.pi * mu))
    density = P_torr * const.torr / (const.k * T)
    return mp.mpf(float(density * np.pi * (diameter_nm * 1e-9)**2 * speed))


def thermal_energy(T):
    return mp.mpf(const.k * T / const.e)


def populations(T, count=levels):
    q = mp.exp(-quantum_eV / thermal_energy(T))
    raw = [comb(n + modes_count - 1, modes_count - 1) * q**n for n in range(count)]
    total = mp.fsum(raw)
    return [x / total for x in raw]


def kassel_rates(count=levels):
    s = modes_count - 1
    return [prefactor * comb(n - threshold + s, s) / comb(n + s, s)
            if n >= threshold else mp.mpf(0) for n in range(count)]


def spectrum(arrival, f, k, w):
    """Eigenvalues for collision probabilities arrival[i][j] (from j to i)."""
    n = len(f)
    for j in range(n):
        assert abs(mp.fsum(arrival[i][j] for i in range(n)) - 1) < mp.mpf("1e-50")
        assert min(arrival[i][j] for i in range(n)) >= 0
    root_f = [mp.sqrt(x) for x in f]
    S = mp.matrix(n, n)
    for i in range(n):
        for j in range(n):
            loss = w + k[i] if i == j else mp.mpf(0)
            S[i, j] = (loss - w * arrival[i][j]) * root_f[j] / root_f[i]
    for i in range(n):
        for j in range(i):
            assert abs(S[i, j] - S[j, i]) <= mp.mpf("1e-45") * w
            S[i, j] = S[j, i] = (S[i, j] + S[j, i]) / 2
    return sorted(mp.eigsy(S, eigvals_only=True))


f = populations(temperature)
k = kassel_rates()
w = collision_frequency(temperature, pressure)
L1 = lowest_root(f, k, w)
k0 = steady_rate(f, k, w)
k_fast = mp.fsum(a * b for a, b in zip(f, k))
above = mp.fsum(f[threshold:])
k_slow = w * above
strong = [[f[i] for _ in range(levels)] for i in range(levels)]
eigenvalues = spectrum(strong, f, k, w)
roots = all_roots(f, k, w)
expected = sorted(roots + [w] * (threshold - 1))
assert len(expected) == levels
for a, b in zip(eigenvalues, expected):
    assert abs(a - b) < mp.mpf("1e-25") * abs(b)
extra = sum(1 for x in eigenvalues if abs(x - w) < mp.mpf("1e-25") * w)
assert extra == threshold - 1
arrhenius = prefactor * mp.exp(-threshold * quantum_eV / thermal_energy(temperature))
assert abs(k_fast / arrhenius - 1) < mp.mpf("1e-12")
deviation = (L1 - k0) / L1
deviation_bound = L1 / (w + k[threshold])
assert 0 < deviation <= deviation_bound
L_more = lowest_root(populations(temperature, 60), kassel_rates(60), w)
assert abs(L_more / L1 - 1) < mp.mpf("1e-12")
# limits of fast and slow collisions
fast_w, slow_w = mp.mpf(10)**20, mp.mpf(10)**3
assert abs(lowest_root(f, k, fast_w) / k_fast - 1) < mp.mpf("1e-5")
assert abs(lowest_root(f, k, slow_w) / (slow_w * above) - 1) < mp.mpf("1e-5")
weight1 = mode_weight(L1, f, k, w)
conversion = 1 - weight1 * mp.exp(-L1)

# ---- neglected effect: weak collisions, one quantum per step
down = mp.mpf("0.3")
ladder = [[mp.mpf(0)] * levels for _ in range(levels)]
for n in range(levels - 1):
    ladder[n][n + 1] = down
    ladder[n + 1][n] = down * f[n + 1] / f[n]
for n in range(levels):
    ladder[n][n] = 1 - mp.fsum(ladder[i][n] for i in range(levels) if i != n)
L_weak = spectrum(ladder, f, k, w)[0]
assert 0 < L_weak < L1

# ---- neglected effect: tunnelling below threshold, parabolic barrier
barrier_quantum = mp.mpf("0.12")
k_tunnel = list(k)
for n in range(threshold):
    gap = (threshold - n) * quantum_eV
    k_tunnel[n] = k[threshold] / (1 + mp.exp(2 * mp.pi * gap / barrier_quantum))
L_tunnel = lowest_root(f, k_tunnel, w)
assert L_tunnel > L1

# ---- neglected effect: unequal modes (4 of 0.25 eV, 5 of 0.11 eV)
kT = thermal_energy(temperature)
qa, qb = mp.exp(-mp.mpf("0.25") / kT), mp.exp(-mp.mpf("0.11") / kT)
below = mp.fsum(comb(a + 3, 3) * qa**a * comb(b + 4, 4) * qb**b
                for a in range(10) for b in range(22) if 25 * a + 11 * b < 240)
above_unequal = 1 - below * (1 - qa)**4 * (1 - qb)**5

# ---- neglected effect: rotation lowers the threshold if the moment of inertia grows (upper estimate)
inertia_ratio = 1.2
top = quad(lambda x: np.sqrt(x) * np.exp(-x / inertia_ratio), 0, np.inf)[0]
bottom = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, np.inf)[0]
rotation = top / bottom
assert abs(rotation - inertia_ratio**1.5) < 1e-6

# ---- neglected effect: temperature error of 10 K at fixed pressure
L_hot = lowest_root(populations(temperature + 10), k,
                    collision_frequency(temperature + 10, pressure))


def show(label, value, unit="", digits=5):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


print("FOUR-LEVEL MODEL, rates in units of w")
print("f:", [float(x) for x in f4], " k:", [float(x) for x in k4])
print("eigenvalues by diagonalization:", " ".join(f"{x:.6f}" for x in eig4))
print("roots of secular equation:", " ".join(f"{float(x):.6f}" for x in roots4))
print("mode weights:", " ".join(f"{float(x):.6f}" for x in weights4))
show("steady-state rate k0", k0_4, "w", 6)
show("upper bound k0/(1-k0/w)", k0_4 / (1 - k0_4), "w", 6)
show("bound L1/(w+k_r) on (L1-k0)/L1", roots4[0] / 2, "", 4)
show("actual (L1-k0)/L1", (roots4[0] - k0_4) / roots4[0], "", 4)
show("mean lifetime", lifetime4, "1/w", 6)
print("MODEL PRECURSOR")
show("temperature", temperature, "K")
show("pressure", pressure, "Torr")
show("thermal energy", kT, "eV")
show("oscillators", modes_count)
show("quantum", quantum_eV, "eV")
show("threshold energy", threshold * quantum_eV, "eV")
show("Kassel prefactor", prefactor, "1/s")
show("collision diameter", diameter_nm, "nm")
show("carrier mass", mass_gas, "u")
show("precursor mass", mass_precursor, "u")
show("levels kept", levels)
show("collision frequency w", w, "1/s")
show("rate at threshold level", k[threshold], "1/s")
show("population at or above threshold", above)
show("fast-collision limit", k_fast, "1/s")
show("slow-collision limit at this w", k_slow, "1/s")
show("lowest eigenvalue L1 from secular equation", L1, "1/s", 8)
show("lowest eigenvalue by diagonalization", eigenvalues[0], "1/s", 8)
show("steady-state rate k0", k0, "1/s", 8)
show("relative difference (L1-k0)/L1", deviation, "", 3)
show("its bound L1/(w+k_r)", deviation_bound, "", 3)
show("number of extra eigenvalues at w", extra)
show("number of secular roots", len(roots))
show("relaxation time 1/w", 1e9 / w, "ns", 4)
show("decay time 1/L1", 1 / L1, "s", 4)
show("one minus weight of slow mode", 1 - weight1, "", 3)
show("conversion in 1 s", 100 * conversion, "%", 4)
print("FALL-OFF: pressure (Torr), L1 (1/s), L1/fast limit")
for P in (1, 10, 100, 760):
    LP = lowest_root(f, k, collision_frequency(temperature, P))
    print(f"  {P:4d}  {float(LP):.4g}  {float(LP / k_fast):.4g}")
print("NEGLECTED EFFECTS")
show("ladder down-step probability", down)
show("ladder mean downward loss per collision", down * quantum_eV, "eV", 3)
show("weak-collision L1", L_weak, "1/s", 4)
show("weak/strong ratio", L_weak / L1, "", 3)
show("conversion in 1 s, weak (single mode)", 100 * (1 - mp.exp(-L_weak)), "%", 3)
show("tunnelling increase (barrier quantum 0.12 eV)", 100 * (L_tunnel / L1 - 1), "%", 3)
show("unequal/equal modes, population at or above threshold", above_unequal / above, "", 3)
show("rotation factor (inertia ratio 1.2)", rotation, "", 3)
show("increase of L1 for +10 K", 100 * (L_hot / L1 - 1), "%", 3)
print("tests ok")
```

Printed output:

```
FOUR-LEVEL MODEL, rates in units of w
f: [0.4, 0.3, 0.2, 0.1]  k: [0.0, 0.0, 1.0, 3.0]
eigenvalues by diagonalization: 0.189170 1.000000 1.885283 3.925547
roots of secular equation: 0.189170 1.885283 3.925547
mode weights: 0.882921 0.062061 0.055018
steady-state rate k0: 0.175 w
upper bound k0/(1-k0/w): 0.212121 w
bound L1/(w+k_r) on (L1-k0)/L1: 0.09458
actual (L1-k0)/L1: 0.0749
mean lifetime: 4.71429 1/w
MODEL PRECURSOR
temperature: 900 K
pressure: 10 Torr
thermal energy: 0.077556 eV
oscillators: 9
quantum: 0.16 eV
threshold energy: 2.4 eV
Kassel prefactor: 1e+15 1/s
collision diameter: 0.45 nm
carrier mass: 28 u
precursor mass: 32 u
levels kept: 45
collision frequency w: 7.7105e+07 1/s
rate at threshold level: 2.0395e+09 1/s
population at or above threshold: 6.4754e-09
fast-collision limit: 36.357 1/s
slow-collision limit at this w: 0.49929 1/s
lowest eigenvalue L1 from secular equation: 0.4840388 1/s
lowest eigenvalue by diagonalization: 0.4840388 1/s
steady-state rate k0: 0.4840388 1/s
relative difference (L1-k0)/L1: 1.91e-10
its bound L1/(w+k_r): 2.29e-10
number of extra eigenvalues at w: 14
number of secular roots: 31
relaxation time 1/w: 12.97 ns
decay time 1/L1: 2.066 s
one minus weight of slow mode: 6.09e-09
conversion in 1 s: 38.37 %
FALL-OFF: pressure (Torr), L1 (1/s), L1/fast limit
     1  0.04977  0.001369
    10  0.484  0.01331
   100  3.835  0.1055
   760  13.09  0.3601
NEGLECTED EFFECTS
ladder down-step probability: 0.3
ladder mean downward loss per collision: 0.048 eV
weak-collision L1: 0.09669 1/s
weak/strong ratio: 0.2
conversion in 1 s, weak (single mode): 9.22 %
tunnelling increase (barrier quantum 0.12 eV): 2.6 %
unequal/equal modes, population at or above threshold: 0.486
rotation factor (inertia ratio 1.2): 1.31
increase of L1 for +10 K: 36.4 %
tests ok
```
